# Why Off-Diagonal Blocks Tolerate Single Precision: Vanishing Sensitivity, Not Vanishing Error: test program

```python
# Result under test: single-precision off-diagonal entries of S = X^T X and
# G = X^T H X keep an absolute error floor even when the entries tend to zero.
# Eigenvalues tolerate it because their sensitivity to these entries vanishes:
#   change of lambda_i = sum_j (2 W_ij d_ij + d_ij^2) / (theta_i - theta_j),
# W_ij = G_ij - theta_i S_ij,  d_ij = F_ij - theta_i E_ij,  theta_i = G_ii,
# E, F = errors of S, G;  u = single-precision unit roundoff.
# Energies in hartree, lengths in bohr; columns of X have unit norm.
import numpy as np
import mpmath as mp
from scipy.linalg import eigh

mp.mp.dps = 40
rng = np.random.default_rng(7)
u = 2.0**-24
n, N = 200, 8
x = np.linspace(-8.0, 8.0, n)
h = x[1] - x[0]
potential = 0.5 * x**2 + 0.7 * np.exp(-(x - 0.8)**2)
H = (np.diag(1 / h**2 + potential)
     - np.diag(np.full(n - 1, 0.5 / h**2), 1)
     - np.diag(np.full(n - 1, 0.5 / h**2), -1))
eps, V = np.linalg.eigh(H)


def off(A):
    return A - np.diag(np.diag(A))


def maxoff(A):
    return np.max(np.abs(off(A)))


def normalize(X):
    return X / np.linalg.norm(X, axis=0)


def single_product(A, B):
    """Single-precision A^T B; upper triangle mirrored to the lower one."""
    P = (A.astype(np.float32).T @ B.astype(np.float32)).astype(float)
    return np.triu(P) + np.triu(P, 1).T


def assemble(X, Y):
    S, G = X.T @ X, X.T @ Y
    S, G = (S + S.T) / 2, (G + G.T) / 2
    S32, G32 = single_product(X, X), single_product(X, Y)
    Smix = off(S32) + np.diag(np.diag(S))
    Gmix = off(G32) + np.diag(np.diag(G))
    return S, G, Smix, Gmix, S32, G32


def precise_eigenvalues(G, S):
    """40-digit eigenvalues of the pencil (G, S)."""
    Linv = mp.cholesky(mp.matrix(S.tolist()))**-1
    C = Linv * mp.matrix(G.tolist()) * Linv.T
    return sorted(mp.eigsy(C, eigvals_only=True))


def eigenvalue_change(Gnew, Snew, G, S):
    a, b = precise_eigenvalues(Gnew, Snew), precise_eigenvalues(G, S)
    return np.array([float(p - q) for p, q in zip(a, b)])


print(f"grid points {n}, states {N}, spacing {h:.5f} bohr")
print(f"single-precision unit roundoff u = {u:.3e}")
print("lowest levels (hartree):", " ".join(f"{e:.4f}" for e in eps[:N]))

# Approach to the eigenvectors with a mixing amplitude t
gamma = (n + 2) * u / (1 - (n + 2) * u)
C = rng.standard_normal((20, N))
amplitudes = [1e-2, 1e-4, 1e-6, 1e-8]
store, arith, inputs, resid, recov, eigerr = [], [], [], [], [], []
print("Maximum over off-diagonal entries, mixing amplitude t:")
for t in amplitudes:
    X = normalize(V[:, :N] + t * V[:, :20] @ C)
    Y = H @ X
    S, G, Sm, Gm, S32, G32 = assemble(X, Y)
    E, F = Sm - S, Gm - G
    upper = np.triu_indices(N, 1)
    assert np.all(np.abs(E)[upper] <= (gamma * np.abs(X).T @ np.abs(X))[upper])
    assert np.all(np.abs(F)[upper] <= (gamma * np.abs(X).T @ np.abs(Y))[upper])
    store.append(maxoff(S.astype(np.float32).astype(float) - S))
    arith.append(maxoff(E))
    Xr = X.astype(np.float32).astype(float)
    inputs.append(maxoff(Xr.T @ Xr - S))
    theta = np.diag(G)
    # residual form: small vectors are formed in double, then rounded
    R = Y - X * theta
    K32 = (X.astype(np.float32).T @ R.astype(np.float32)).astype(float)
    resid.append(maxoff(K32 - X.T @ R))
    gap_ji = theta[None, :] - theta[:, None] + np.eye(N)
    recov.append(maxoff((K32.T - K32) / gap_ji - S))
    # eigenvalue changes against the second-order formula
    change = eigenvalue_change(Gm, Sm, G, S)
    W = off(G - theta[:, None] * S)
    d = off(F - theta[:, None] * E)
    gap_ij = theta[:, None] - theta[None, :] + np.eye(N)
    formula = np.sum((2 * W * d + d**2) / gap_ij, axis=1)
    eigerr.append(np.max(np.abs(change)))
    if t <= 1e-4:
        assert np.max(np.abs(change - formula)) < 0.03 * eigerr[-1]
    print(f" t={t:.0e}: |S_ij| {maxoff(S):.2e}, |W_ij| {np.max(abs(W)):.2e} hartree")
    print(f"   S error: storage {store[-1]:.2e}, arithmetic {arith[-1]:.2e},"
          f" inputs only {inputs[-1]:.2e}")
    print(f"   residual form: W error {resid[-1]:.2e} hartree,"
          f" S error {recov[-1]:.2e}")
    print(f"   eigenvalue error {eigerr[-1]:.2e} hartree,"
          f" formula {np.max(np.abs(formula)):.2e} hartree")
    if t == 1e-6:
        i, j = 7, 6
        pair = (theta[i], theta[j], W[i, j], d[i, j],
                (2 * W[i, j] * d[i, j] + d[i, j]**2) / (theta[i] - theta[j]))
        full = eigenvalue_change(G32, S32, G, S)
        first = np.diag(G32 - G) - theta * np.diag(S32 - S)
        assert np.max(np.abs(full - first)) < 0.01 * np.max(np.abs(full))
        full_error = np.max(np.abs(full))
        assert full_error > 100 * eigerr[-1]
        Q = eigh(Gm, Sm)[1]
        Z = X @ Q
        B = np.linalg.qr(X)[0]
        density_error = np.linalg.norm(Z @ Z.T - B @ B.T, 2)
        E_norm = np.linalg.norm(E, 2)
        trace_error = abs(np.sum(Z**2) - N)
        assert abs(density_error / E_norm - 1) < 0.01
        assert trace_error < 1e-12 < density_error

assert store[-1] < 1e-4 * store[0]                # storage error vanishes
assert 0.25 < arith[-1] / arith[0] < 4            # arithmetic error does not
assert inputs[-1] > 1e-10                         # nor does input rounding
assert resid[-1] < 1e-4 * resid[0]                # residual form vanishes
assert recov[-1] < 1e-3 * arith[-1]
assert eigerr[2] < 1e-2 * eigerr[0]               # sensitivity vanishes

print("States 8 and 7 at t=1e-06 (hartree):")
print(f"  theta_8 {pair[0]:.6f}, theta_7 {pair[1]:.6f}")
print(f"  W_87 {pair[2]:.3e}, d_87 {pair[3]:.3e}, contribution {pair[4]:.3e}")
print(f"Diagonal also single, t=1e-06: eigenvalue error {full_error:.2e} hartree")
print(f"Density-matrix error norm {density_error:.3e}, norm of E {E_norm:.3e}")
print(f"Error of the density-matrix trace {trace_error:.1e}")

# Degenerate pair whose coupling is computed in single precision
basis = np.linalg.qr(rng.standard_normal((n, n)))[0]
levels = np.concatenate(([1.7, 1.7], np.linspace(3.0, 9.0, n - 2)))
H_deg = (basis * levels) @ basis.T
X = normalize(basis[:, :2])
S, G, Sm, Gm, _, _ = assemble(X, H_deg @ X)
d_pair = abs((Gm - G)[0, 1] - G[0, 0] * (Sm - S)[0, 1])
shift = eigenvalue_change(Gm, Sm, G, S)
assert np.allclose(np.abs(shift), d_pair, rtol=1e-3, atol=0)
assert shift[0] < 0 < shift[1] and abs(shift.sum()) < 1e-4 * d_pair
print(f"Degenerate pair at {levels[0]:.1f} hartree: |d| {d_pair:.3e} hartree")
print(f"  shifts {shift[0]:.3e}, {shift[1]:.3e}; sum {shift.sum():.1e} hartree")

# Chebyshev-filtered subspace iteration
degree, cycles = 40, 20
lower = 0.5 * (eps[N - 1] + eps[N])
top = np.max(np.sum(np.abs(H), axis=1))           # row-sum bound
center, half = (top + lower) / 2, (top - lower) / 2


def chebyshev_filter(X):
    old, new = X, (H @ X - center * X) / half
    for _ in range(degree - 1):
        old, new = new, 2 * (H @ new - center * new) / half - old
    return normalize(new)


start = np.linalg.qr(rng.standard_normal((n, N)))[0]


def iterate(use_single):
    X, switched, history = start.copy(), None, []
    for cycle in range(1, cycles + 1):
        X = chebyshev_filter(X)
        S, G, Sm, Gm, _, _ = assemble(X, H @ X)
        overlap = maxoff(S)
        if use_single and switched is None and overlap < 1e-2:
            switched = cycle
        if switched is None:
            Sm, Gm = S, G
        values, Q = eigh(Gm, Sm)
        X = X @ Q
        B = np.linalg.qr(X)[0]
        angle = np.linalg.norm(V[:, :N] - B @ (B.T @ V[:, :N]), 2)
        history.append((overlap, angle, np.max(np.abs(values - eps[:N])),
                        np.max(np.abs(X.T @ X - np.eye(N)))))
    return X, switched, history, Q.T @ (Sm - S) @ Q, Q.T @ (Gm - G) @ Q


_, _, double_history, _, _ = iterate(False)
X, switched, mixed_history, E_rot, F_rot = iterate(True)
assert switched is not None and switched < cycles - 3
assert mixed_history[-1][1] < 1e-11 and double_history[-1][1] < 1e-11
assert mixed_history[-1][2] < 1e-10
assert 1e-10 < mixed_history[-1][3] < 1e-6 and double_history[-1][3] < 1e-12

# Stall of the overlaps: rounding-induced mixing amplified by the filter
growth = np.cosh(degree * np.arccosh((center - eps[:N]) / half))
e = eps[:N]
d_rot = off(F_rot - e[:, None] * E_rot)
mixing = d_rot / (e[:, None] - e[None, :] + np.eye(N))   # row i: column i of X
amplified = mixing * growth[None, :] / growth[:, None]
predicted = amplified + amplified.T
Xnext = chebyshev_filter(X)
measured = off(Xnext.T @ Xnext)
assert np.max(np.abs(measured - predicted)) < 0.02 * np.max(np.abs(measured))
assert np.max(np.abs(measured)) > 100 * double_history[-1][0]

print(f"Filter degree {degree}, growth ratio {growth[0] / growth[-1]:.3e}")
print(f"Single precision used from cycle {switched} of {cycles}")
for name, history in (("double", double_history), ("mixed", mixed_history)):
    for cycle in sorted({switched, 10, 15, cycles}):
        o, a, v, q = history[cycle - 1]
        print(f" {name} {cycle}: overlap {o:.1e}, subspace error {a:.1e},"
              f" eigenvalue error {v:.1e} hartree, orthogonality {q:.1e}")
print(f"Next overlap: measured {np.max(np.abs(measured)):.3e},"
      f" predicted {np.max(np.abs(predicted)):.3e}")
print("OK")
```

Running it gives:

```
grid points 200, states 8, spacing 0.08040 bohr
single-precision unit roundoff u = 5.960e-08
lowest levels (hartree): 0.8122 1.8123 2.7093 3.6634 4.6366 5.6162 6.5998 7.5852
Maximum over off-diagonal entries, mixing amplitude t:
 t=1e-02: |S_ij| 3.83e-02, |W_ij| 1.00e-01 hartree
   S error: storage 1.07e-09, arithmetic 1.04e-07, inputs only 8.80e-09
   residual form: W error 4.14e-08 hartree, S error 1.02e-08
   eigenvalue error 2.68e-08 hartree, formula 2.82e-08 hartree
 t=1e-04: |S_ij| 3.81e-04, |W_ij| 9.58e-04 hartree
   S error: storage 9.01e-12, arithmetic 1.17e-07, inputs only 1.19e-08
   residual form: W error 3.07e-10 hartree, S error 1.33e-10
   eigenvalue error 1.21e-10 hartree, formula 1.21e-10 hartree
 t=1e-06: |S_ij| 3.81e-06, |W_ij| 9.58e-06 hartree
   S error: storage 9.00e-14, arithmetic 6.05e-08, inputs only 8.16e-09
   residual form: W error 2.54e-12 hartree, S error 7.42e-13
   eigenvalue error 2.02e-12 hartree, formula 2.02e-12 hartree
 t=1e-08: |S_ij| 3.81e-08, |W_ij| 9.58e-08 hartree
   S error: storage 7.79e-16, arithmetic 5.50e-08, inputs only 7.66e-09
   residual form: W error 3.69e-14 hartree, S error 8.03e-15
   eigenvalue error 3.17e-13 hartree, formula 3.17e-13 hartree
States 8 and 7 at t=1e-06 (hartree):
  theta_8 7.585248, theta_7 6.599843
  W_87 -6.730e-07, d_87 -1.602e-07, contribution 2.448e-13
Diagonal also single, t=1e-06: eigenvalue error 1.78e-06 hartree
Density-matrix error norm 9.653e-08, norm of E 9.653e-08
Error of the density-matrix trace 2.6e-13
Degenerate pair at 1.7 hartree: |d| 3.446e-09 hartree
  shifts -3.446e-09, 3.446e-09; sum -1.2e-16 hartree
Filter degree 40, growth ratio 5.997e+03
Single precision used from cycle 4 of 20
 double 4: overlap 2.5e-05, subspace error 3.9e-04, eigenvalue error 2.5e-05 hartree, orthogonality 1.6e-15
 double 10: overlap 9.3e-13, subspace error 2.0e-10, eigenvalue error 2.0e-14 hartree, orthogonality 1.4e-15
 double 15: overlap 9.2e-13, subspace error 1.9e-14, eigenvalue error 1.5e-14 hartree, orthogonality 8.5e-16
 double 20: overlap 1.7e-13, subspace error 1.9e-14, eigenvalue error 1.8e-14 hartree, orthogonality 1.1e-15
 mixed 4: overlap 2.5e-05, subspace error 3.9e-04, eigenvalue error 2.5e-05 hartree, orthogonality 6.7e-08
 mixed 10: overlap 7.2e-05, subspace error 2.0e-10, eigenvalue error 1.9e-11 hartree, orthogonality 1.4e-07
 mixed 15: overlap 1.0e-04, subspace error 1.9e-14, eigenvalue error 2.0e-11 hartree, orthogonality 4.9e-08
 mixed 20: overlap 3.2e-05, subspace error 1.9e-14, eigenvalue error 2.2e-11 hartree, orthogonality 7.8e-08
Next overlap: measured 2.295e-05, predicted 2.295e-05
OK
```
